# Scaling Cell Variables for Well-Conditioned Variable-Cell Structure Optimization: verification in Python

```python
# Result under test: in a cell of N atoms and volume V the strain curvature is V*C,
# while atomic curvatures stay bounded. The cell variable y = sqrt(N)*ell*e makes
# the cell part of the joint Hessian independent of N, and then
#   kappa(A) <= kappa(H) <= kappa(A)*(1+rho)/(1-rho)
# when the scaled strain curvatures lie inside the atomic spectrum.
# A: atomic Hessian block; H: joint Hessian; kappa: largest/smallest nonzero
# eigenvalue; e: six strain amplitudes in an orthonormal matrix basis;
# rho: normalized strain-displacement coupling; ell: a fixed length.
# Model: diamond lattice with bond and angle terms. Units: eV and angstrom.
import numpy as np
from itertools import combinations, product
from scipy.constants import e as charge

bond, kb, ka = 2.4, 10.0, 0.5
a = 4 * bond / np.sqrt(3)
lattice = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
delta0 = a / 4 * np.ones(3)
deltas = [delta0] + [delta0 - v for v in lattice]
vol_cell = abs(np.linalg.det(lattice))
vol_atom = vol_cell / 2
to_gpa = charge / 1e-30 / 1e9

basis = [np.eye(3) / np.sqrt(3), np.diag([1, -1, 0]) / np.sqrt(2),
         np.diag([1, 1, -2]) / np.sqrt(6)]
for p, q in ((1, 2), (0, 2), (0, 1)):
    m = np.zeros((3, 3))
    m[p, q] = m[q, p] = 1 / np.sqrt(2)
    basis.append(m)
basis = np.array(basis)


def residuals(x, n):
    """Weighted bond and angle deviations g; the energy is sum(g**2)/2."""
    u = x[:-6].reshape(n, n, n, 2, 3)
    F = np.eye(3) + np.tensordot(x[-6:], basis, axes=1)
    from_a, from_b = [], []
    for k in range(5 - 1):
        ub = u[..., 1, :]
        if k:
            ub = np.roll(ub, 1, axis=k - 1)
        v = (deltas[k] + ub - u[..., 0, :]) @ F
        from_a.append(v)
        from_b.append(np.roll(v, -1, axis=k - 1) if k else v)
    out = [np.sqrt(kb) / (2 * bond) * ((v * v).sum(-1) - bond**2)
           for v in from_a]
    for star in (from_a, from_b):
        for v, w in combinations(star, 2):
            out.append(np.sqrt(ka) / bond * ((v * w).sum(-1) + bond**2 / 3))
    return np.array(out).ravel()


def energy(x, n):
    return 0.5 * np.sum(residuals(x, n)**2)


def joint_hessian(n):
    """All residuals vanish at equilibrium, so the Hessian is J^T J."""
    size = 6 * n**3 + 6
    x = np.zeros(size, dtype=complex)
    cols = []
    for j in range(size):
        x[j] = 1e-30j
        cols.append(residuals(x, n).imag / 1e-30)
        x[j] = 0
    J = np.array(cols).T
    return J.T @ J


def scaled(H, s):
    f = np.ones(len(H))
    f[-6:] = 1 / s
    return H * np.outer(f, f)


def spectrum(M):
    """Eigenvalues without the three rigid translations."""
    lam = np.linalg.eigvalsh(M)
    assert np.max(np.abs(lam[:3])) < 1e-9 * lam[-1]
    assert lam[3] > 1e-7 * lam[-1]
    return lam[3:]


def descent_steps(H, s, x0):
    """Exact-line-search steepest descent on the quadratic energy."""
    lam, U = np.linalg.eigh(scaled(H, s))
    lam[:3] = 0.0
    y0 = x0.copy()
    y0[-6:] *= s
    y = U.T @ y0
    start = np.sum(lam * y * y)
    for step in range(1, 300001):
        g = lam * y
        y = y - g * (g @ g) / (g @ (lam * g))
        if np.sum(lam * y * y) < 1e-8 * start:
            return step
    raise RuntimeError("steepest descent did not converge")


sizes = [1, 2, 3, 4, 5]
hess = {n: joint_hessian(n) for n in sizes}
rng = np.random.default_rng(3)

# Hessian against second differences of the energy itself
for n in (1, 3):
    for _ in range(3):
        t = rng.normal(size=len(hess[n]))
        h = 1e-4
        second = (energy(h * t, n) + energy(-h * t, n)
                  - 2 * energy(0 * t, n)) / h**2
        assert np.isclose(second, t @ hess[n] @ t, rtol=1e-5)

# Closed forms for curvatures and coupling
c_vol = bond**2 * (4 * kb / 3 + 16 * ka / 9)
c_tet = 64 * ka * bond**2 / 9
c_tri = 8 * bond**2 * (kb + 4 * ka) / 9
a_opt = 8 * (kb + 4 * ka) / 3
rho = abs(kb - 4 * ka) / (kb + 4 * ka)
clamped = np.diag([c_vol, c_tet, c_tet, c_tri, c_tri, c_tri])
assert np.allclose(spectrum(hess[1][:-6, :-6]), a_opt)
coupling_norm = {}
for n in sizes:
    H = hess[n]
    A, B, D = H[:-6, :-6], H[:-6, -6:], H[-6:, -6:]
    assert np.allclose(D, n**3 * clamped, atol=1e-8 * n**3)
    relaxing = B.T @ np.linalg.pinv(A, rcond=1e-10, hermitian=True) @ B
    w = 1 / np.sqrt(np.diag(D))
    rho_num = np.sqrt(np.linalg.eigvalsh(relaxing * np.outer(w, w))[-1])
    assert np.isclose(rho_num, rho, rtol=1e-7)
    coupling_norm[n] = np.linalg.norm(B, 2)
    assert np.isclose(coupling_norm[n], n**1.5 * coupling_norm[1])
    if n == 1:
        relaxed = D - relaxing
assert np.isclose(np.linalg.eigvalsh(relaxed / np.sqrt(
    np.outer(np.diag(clamped), np.diag(clamped))))[0], 1 - rho**2)

# Atomic diagonal elements and the size-independent upper bound
diag_atom = hess[2][0, 0]
for n in sizes[1:]:
    assert np.allclose(np.diag(hess[n])[:-6], diag_atom)
phi = hess[5][:6, :-6].reshape(2, 3, 125, 2, 3)
row_bound = max(sum(np.linalg.norm(phi[i, :, c, j, :], 2)
                    for c in range(125) for j in range(2)) for i in range(2))

# Lengths for the cell variable
c_atom = np.array([c_vol, c_tet, c_tri]) / 2
ell_match = np.sqrt(c_atom.max() / a_opt)
ell_geom = vol_atom**(1 / 3)

# Folding: joint spectrum = primitive joint block + atomic curvatures at k != 0
wrap = np.array([[(c + 2) % 5 - 2 for c in t]
                 for t in product(range(5), repeat=3)])


def bloch(frac):
    phase = np.exp(2j * np.pi * (wrap @ np.array(frac)))
    return np.linalg.eigvalsh(
        np.einsum('ixcjy,c->ixjy', phi, phase).reshape(6, 6))


folded = list(np.linalg.eigvalsh(scaled(hess[1], np.sqrt(2) * ell_match)))
for t in product(range(4), repeat=3):
    if any(t):
        folded.extend(bloch(np.array(t) / 4))
direct = np.linalg.eigvalsh(scaled(hess[4], np.sqrt(128) * ell_match))
fold_error = np.max(np.abs(np.sort(folded) - direct))
assert fold_error < 1e-8

# Long-wave limit: lowest curvature from relaxed elastic constants
n_long = 100
k2 = 3 * (2 * np.pi / a)**2 / n_long**2
c44_relaxed = relaxed[3, 3] / 2 / vol_cell
shear_111 = (relaxed[1, 1] / vol_cell + c44_relaxed) / 3
acoustic_formula = vol_atom * k2 * shear_111
acoustic_direct = bloch([1 / n_long, 0, 0])[0]
assert np.isclose(acoustic_formula, acoustic_direct, rtol=1e-2)

# Condition numbers for the different scalings
rows, edges, held = [], [], {}
factor = (1 + rho) / (1 - rho)
for n in sizes[1:]:
    H, N = hess[n], 2 * n**3
    atoms = spectrum(H[:-6, :-6])
    assert atoms[-1] <= row_bound * (1 + 1e-12)
    kap_atoms = atoms[-1] / atoms[0]
    raw = spectrum(H)
    assert np.isclose(raw[-1], n**3 * c_vol)
    match = spectrum(scaled(H, np.sqrt(N) * ell_match))
    geom = spectrum(scaled(H, np.sqrt(N) * ell_geom))
    over = spectrum(scaled(H, N))
    cell = c_atom / ell_match**2
    assert atoms[0] <= cell.min() and cell.max() <= atoms[-1] * (1 + 1e-9)
    kap_match = match[-1] / match[0]
    assert kap_atoms * (1 - 1e-9) <= kap_match <= factor * kap_atoms
    both = np.concatenate([atoms, c_atom / ell_geom**2])
    assert geom[-1] / geom[0] <= factor * both.max() / both.min()
    if n == 5:
        assert np.isclose(over[0], c_atom.min() / N)
    rows.append((N, kap_atoms, raw[-1] / raw[0], kap_match,
                 geom[-1] / geom[0], over[-1] / over[0]))
    edges.append((N, atoms[0], atoms[-1], n**3 * c_vol))
    # volume strain with Cartesian positions held inside the cell
    cells = np.array(list(product(range(n), repeat=3))) @ lattice
    r0 = np.stack([cells, cells + delta0], axis=1)
    x = np.concatenate([(-r0 @ basis[0]).ravel(), [1, 0, 0, 0, 0, 0]])
    held[n] = (x @ H @ x) / (n**3 * c_vol)
assert held[2] < held[3] < held[4] < held[5]

# Steepest descent from a general start (128 atoms)
x0 = np.concatenate([0.05 * rng.normal(size=384), 0.01 * rng.normal(size=6)])
steps_raw = descent_steps(hess[4], 1.0, x0)
steps_root = descent_steps(hess[4], np.sqrt(128) * ell_match, x0)
steps_over = descent_steps(hess[4], 128.0, x0)
assert steps_root < steps_raw and steps_root < steps_over

# A start repeated from the primitive cell: the count must not depend on N
u0, e0 = 0.05 * rng.normal(size=6), 0.01 * rng.normal(size=6)
repeated, repeated_raw = [], []
for n in sizes:
    x = np.concatenate([np.tile(u0, n**3), e0])
    repeated.append(descent_steps(hess[n], np.sqrt(2 * n**3) * ell_match, x))
    repeated_raw.append(descent_steps(hess[n], 1.0, x))
assert max(repeated) - min(repeated) <= 1

print(f"bond length {bond} A, k_b {kb} eV/A^2, k_a {ka} eV/A^2")
print(f"cubic lattice constant {a:.4f} A, volume per atom {vol_atom:.3f} A^3")
print("clamped strain curvature per primitive cell (eV):")
print(f"  volume {c_vol:.3f}, tetragonal {c_tet:.3f}, trigonal {c_tri:.3f}")
print("the same per atom (eV):", np.round(c_atom, 3))
print(f"bulk modulus {c_vol / vol_cell / 3 * to_gpa:.1f} GPa")
print(f"(C11-C12)/2 {c_tet / vol_cell / 2 * to_gpa:.1f} GPa")
print(f"C44 clamped {c_tri / vol_cell / 2 * to_gpa:.1f} GPa, "
      f"relaxed {c44_relaxed * to_gpa:.1f} GPa")
print(f"optical curvature at k=0: {a_opt:.3f} eV/A^2")
print(f"atomic diagonal element: {diag_atom:.3f} eV/A^2")
print(f"upper bound on atomic curvature: {row_bound:.3f} eV/A^2")
print(f"coupling rho {rho:.4f}, factor (1+rho)/(1-rho) {factor:.3f}")
print(f"coupling block norm, primitive cell: {coupling_norm[1]:.3f} eV/A")
print(f"ell matched {ell_match:.4f} A, ell = (V/N)^(1/3) {ell_geom:.4f} A")
print("scaled cell curvatures, matched ell (eV/A^2):",
      np.round(c_atom / ell_match**2, 3))
print("scaled cell curvatures, geometric ell (eV/A^2):",
      np.round(c_atom / ell_geom**2, 3))
print("N | lowest, highest atomic curvature (eV/A^2) | volume strain (eV)")
for r in edges:
    print(f"  {r[0]:4d} | {r[1]:.4f}, {r[2]:.4f} | {r[3]:.1f}")
print("condition numbers: N | atoms only | s=1 A | s=sqrt(N)*ell matched"
      " | s=sqrt(N)*ell geometric | s=N*1 A")
for r in rows:
    print(f"  {r[0]:4d} | " + " | ".join(f"{v:.2f}" for v in r[1:]))
print(f"largest folding error, 128 atoms: {fold_error:.1e} eV/A^2")
print(f"acoustic curvature at k=b1/{n_long}: direct {acoustic_direct:.6f}, "
      f"elastic formula {acoustic_formula:.6f} eV/A^2")
print("volume-strain curvature, Cartesian held / co-moving:")
print("  " + ", ".join(f"N={2 * n**3}: {held[n]:.2f}" for n in held))
print("steepest-descent steps to 1e-8 of the energy, general start, N=128:")
print(f"  s=1 A: {steps_raw}, s=sqrt(N)*ell: {steps_root}, "
      f"s=N*1 A: {steps_over}")
print("steps from a repeated primitive start, N =", [2 * n**3 for n in sizes])
print("  s=sqrt(N)*ell matched:", repeated)
print("  s=1 A:", repeated_raw)
print("finished without a failed check")
```

Printed output:

```
bond length 2.4 A, k_b 10.0 eV/A^2, k_a 0.5 eV/A^2
cubic lattice constant 5.5426 A, volume per atom 21.283 A^3
clamped strain curvature per primitive cell (eV):
  volume 81.920, tetragonal 20.480, trigonal 61.440
the same per atom (eV): [40.96 10.24 30.72]
bulk modulus 102.8 GPa
(C11-C12)/2 38.5 GPa
C44 clamped 115.6 GPa, relaxed 64.2 GPa
optical curvature at k=0: 32.000 eV/A^2
atomic diagonal element: 16.667 eV/A^2
upper bound on atomic curvature: 60.000 eV/A^2
coupling rho 0.6667, factor (1+rho)/(1-rho) 5.000
coupling block norm, primitive cell: 29.560 eV/A
ell matched 1.1314 A, ell = (V/N)^(1/3) 2.7713 A
scaled cell curvatures, matched ell (eV/A^2): [32.  8. 24.]
scaled cell curvatures, geometric ell (eV/A^2): [5.333 1.333 4.   ]
N | lowest, highest atomic curvature (eV/A^2) | volume strain (eV)
    16 | 2.6667, 32.0000 | 655.4
    54 | 1.9525, 32.0000 | 2211.8
   128 | 1.2729, 32.0000 | 5242.9
   250 | 0.8681, 32.0000 | 10240.0
condition numbers: N | atoms only | s=1 A | s=sqrt(N)*ell matched | s=sqrt(N)*ell geometric | s=N*1 A
    16 | 12.00 | 245.76 | 17.59 | 25.43 | 51.38
    54 | 16.39 | 1132.85 | 24.02 | 25.43 | 170.10
   128 | 25.14 | 4119.00 | 36.85 | 26.64 | 401.34
   250 | 36.86 | 11796.10 | 54.03 | 39.05 | 782.59
largest folding error, 128 atoms: 5.1e-13 eV/A^2
acoustic curvature at k=b1/100: direct 0.002412, elastic formula 0.002413 eV/A^2
volume-strain curvature, Cartesian held / co-moving:
  N=16: 2.75, N=54: 4.13, N=128: 5.50, N=250: 6.88
steepest-descent steps to 1e-8 of the energy, general start, N=128:
  s=1 A: 10962, s=sqrt(N)*ell: 114, s=N*1 A: 1473
steps from a repeated primitive start, N = [2, 16, 54, 128, 250]
  s=sqrt(N)*ell matched: [18, 18, 18, 18, 18]
  s=1 A: [14, 154, 491, 1007, 1738]
finished without a failed check
```
